\section*{Spinodals and critical points in a ternary semiconductor alloy}

\subsection*{A wrong attempt}

\textbf{The argument in this subsection is wrong, and so is its answer.}

Consider a model Si--Sn--Ge solid solution with components 1 = Si, 2 = Sn, 3 = Ge, amounts $N_i$, total $N=\sum_i N_i$ and fractions $x_i=N_i/N>0$. All derivatives are taken at constant temperature $T$ and pressure $P$. The total Gibbs energy, measured from the pure components in the same crystal structure, is
\begin{equation}
G_{\mathrm{tot}}=RT\sum_{i=1}^{3}N_i\ln x_i+\frac{\omega N_1N_2+\eta N_3(N_1+N_2)}{N}.
\end{equation}
The interaction parameters are assumed and independent of temperature: $\omega=24$ kJ/mol for Si--Sn, and $\eta=2$ kJ/mol for both Si--Ge and Sn--Ge.

Is a film with $x_1=0.2$ and $x_2=0.1$ stable at 900 K? The attempt looks for a singular Hessian in all three amounts:
\begin{equation}
A_{ij}=\frac{\partial^2G_{\mathrm{tot}}}{\partial N_i\,\partial N_j},\qquad \det A=0\ \Rightarrow\ \text{spinodal}.
\end{equation}
At 900 K the determinant is zero. \textbf{Wrong answer:} the spinodal temperature of this film is 900 K.

\subsection*{The symptom}

The determinant also vanishes at every other temperature and composition, even for $\omega=\eta=0$. Yet ideal mixing has a strictly convex Gibbs energy in the independent fractions, and so no spinodal.

\subsection*{The faulty line}

The error is the implication $\det A=0\Rightarrow$ spinodal. Since $G_{\mathrm{tot}}$ is homogeneous of degree one in the amounts, the Gibbs--Duhem relation gives
\begin{equation}
\sum_j A_{ij}N_j=0 .
\end{equation}
The null vector $(N_1,N_2,N_3)$ enlarges the crystal without changing its composition. It says nothing about demixing.

\subsection*{The mended derivation}

For $n$ components, use the molar Gibbs energy $G(x_1,\dots,x_{n-1})$, with $x_n=1-\sum_{i<n}x_i$. Subscripts on $G$ denote derivatives with respect to these independent fractions, and sums run from 1 to $n-1$. Splitting a phase into equal halves of composition $x\pm\delta$ changes $G$ by $\tfrac12\sum G_{ij}\delta_i\delta_j$ to leading order. Stability is lost when the lowest eigenvalue of $H=(G_{ij})$ falls to zero, so the spinodal obeys
\begin{equation}
D=\det(G_{ij})=0,\qquad \sum_jG_{ij}u_j=0 .
\end{equation}

At a critical point two coexisting phases merge. Let their compositions be $x'$ and $x'+\varepsilon v$, with $|v|=1$ and $v\to u$ as $\varepsilon\to0$, and let $G$ be smooth. Put $\varphi(t)=G(x'+t\varepsilon v)$.

\begin{itemize}
\item Equal slopes $G_i$ in both phases give $\int_0^1\sum_jG_{ij}v_j\,dt=0$. In the limit $Hu=0$, so $u$ is the limiting tie-line direction.
\item The common tangent plane gives $\varphi'(0)=\varphi'(1)=\varphi(1)-\varphi(0)$. Hence $\varphi'(t)-\varphi'(0)$ vanishes at both ends and has zero mean, so it also vanishes in between. Applying Rolle's theorem twice gives a zero of $\varphi'''$, and in the limit
\end{itemize}
\begin{equation}
C=\sum_{ijk}G_{ijk}u_iu_ju_k=0 .
\end{equation}

If $u$ is the only null direction, $\operatorname{adj}H=c\,uu^{\mathsf T}$ with $c\neq0$. Jacobi's formula then gives $\partial D/\partial x_j=c\sum_{ik}G_{ikj}u_iu_k$. Replacing row $r$ of $H$ by these derivatives produces the determinant
\begin{equation}
D^*_r=c^2u_r\,C .
\end{equation}
Thus $D^*_r=0$ is equivalent to $C=0$ on the spinodal, provided $u_r\neq0$.

The variables $T$, $P$ and $n-1$ fractions number $n+1$. Two independent conditions leave $n-1$ degrees of freedom. For a ternary at fixed $T$ and $P$, none remain.

\subsection*{The size of the error}

For the model alloy,
\begin{align}
G_{11}&=RT\left(\frac1{x_1}+\frac1{x_3}\right)-2\eta,\\
G_{22}&=RT\left(\frac1{x_2}+\frac1{x_3}\right)-2\eta,\\
G_{12}&=\frac{RT}{x_3}+\omega-2\eta .
\end{align}
With $S=\omega x_1x_2+\eta x_3(x_1+x_2)$, the condition $D=0$ becomes
\begin{equation}
(RT)^2-2RT\,S-\omega(\omega-4\eta)x_1x_2x_3=0 .
\end{equation}
Here $\omega>4\eta$, so there is one positive root:
\begin{equation}
RT_s=S+\sqrt{S^2+\omega(\omega-4\eta)x_1x_2x_3}.
\end{equation}
It gives $T_s=407$ K. The attempt's 900 K is too high by 493 K. At 900 K, $D>0$ and the film is stable against small composition changes.

A critical point follows from $u=(1,-1)$. The condition $Hu=0$ requires $RT/x_1=RT/x_2=\omega$, and
\begin{equation}
C=RT\left(\frac1{x_2^2}-\frac1{x_1^2}\right)=0 .
\end{equation}
Hence $x_1=x_2=RT/\omega=0.312$ and $x_3=0.376$ at 900 K.

Tie lines confirm the direction. Let the ends be $(\sigma(1\pm m),\sigma(1\mp m))$. Since $G$ is symmetric in $x_1$ and $x_2$, a common tangent plane follows from $G_1=G_2$, or
\begin{equation}
\frac{\omega\sigma}{RT}=\frac{\operatorname{artanh}m}{m}.
\end{equation}
As $m\to0$, $\sigma\to RT/\omega$: the ends merge at this critical point along $u$.